# Conductance of a Quadratic Saddle in Two-Dimensional Percolation Transport

## The pass between two valleys

In a thin film of an amorphous oxide semiconductor the conduction-band edge varies from place to place. Electrons collect in the valleys of this energy landscape, and a current through the film must cross from valley to valley. The easiest crossing is a saddle point: the energy there is highest along the path and lowest across it. If the landscape varies by several \(kT\), the local conductivity near the saddle is far smaller than in the valleys, and the region around the saddle carries most of the resistance of the crossing.

The conductivity at the saddle point does not by itself give a conductance. The region that matters also has a length and a width, and neither is drawn on the landscape. Both must follow from the shape of the saddle and the temperature.

## Local transport law

Let \(V(x,y)\) be the energy of the local band edge and \(\zeta(x,y)\) the electrochemical potential of the electrons, also an energy. For non-degenerate filling the sheet density is
\[
n=N e^{-(V-\zeta)/kT}, \tag{1}
\]
with \(N\) the effective sheet density of states. With mobility \(\mu\) and the Einstein relation \(D=\mu kT/e\), the particle flux is the sum of drift and diffusion:
\[
-\frac{\mu n}{e}\nabla V-D\nabla n
=-\frac{\mu n}{e}\nabla V-\frac{\mu n}{e}(\nabla\zeta-\nabla V)
=-\frac{\mu n}{e}\nabla\zeta .
\]
The gradient of \(V\) has cancelled. Electrons carry charge \(-e\), so the electric sheet current density is \(\mathbf J=\mu n\nabla\zeta\). Defining \(\phi=-\zeta/e\), we get
\[
\mathbf J=-\sigma\nabla\phi,\qquad \sigma=e\mu n,\qquad \nabla\cdot\mathbf J=0 . \tag{2}
\]
A voltmeter reads differences of \(\phi\), which is not the electrostatic potential alone.

In linear response \(\nabla\phi\) is already of first order in the applied voltage, so \(\sigma\) takes its equilibrium value, where \(\zeta=E_F\) is uniform:
\[
\sigma=\sigma_0e^{-V/kT},\qquad \sigma_0=e\mu N e^{E_F/kT}. \tag{3}
\]
The mobility is taken as isotropic and uniform. Since \(\sigma\) is a sheet conductivity, its unit is that of a conductance.

Put the origin at the saddle and the axes along its principal directions, \(x\) along the pass and \(y\) across it. To second order
\[
V=V_s-\tfrac12ax^2+\tfrac12by^2,\qquad a,b>0, \tag{4}
\]
where \(a=|V_{xx}|\) and \(b=V_{yy}\). With \(\sigma_s=\sigma_0e^{-V_s/kT}\), the conductivity is a product of a function of \(x\) and a function of \(y\):
\[
\sigma=\sigma_s\,e^{ax^2/2kT}\,e^{-by^2/2kT}. \tag{5}
\]

## Solution for the quadratic saddle

The product form suggests a potential that depends on \(x\) alone. Choose its slope to cancel the growth of \(\sigma\) along the pass:
\[
\frac{d\phi}{dx}=-C e^{-ax^2/2kT}. \tag{6}
\]
Equations (2), (5) and (6) then give
\[
J_x=C\sigma_s e^{-by^2/2kT},\qquad J_y=0. \tag{7}
\]
Here \(J_x\) does not depend on \(x\), so \(\nabla\cdot\mathbf J=0\) holds everywhere.

The voltage between the valleys and the total current are Gaussian integrals:
\[
\Delta\phi=C\int_{-\infty}^{\infty}e^{-ax^2/2kT}dx=C\sqrt{\frac{2\pi kT}{a}},\qquad
I=C\sigma_s\int_{-\infty}^{\infty}e^{-by^2/2kT}dy=C\sigma_s\sqrt{\frac{2\pi kT}{b}} .
\]
Their ratio is the pass conductance,
\[
\boxed{G=\frac{I}{\Delta\phi}=\sigma_s\sqrt{\frac ab}} \tag{8}
\]

The pass acts as a uniform strip of conductivity \(\sigma_s\), with length and width
\[
\ell=\sqrt{\frac{2\pi kT}{a}},\qquad w=\sqrt{\frac{2\pi kT}{b}},\qquad G=\sigma_s\frac w\ell . \tag{9}
\]
A large curvature along the current makes the resistive stretch short and raises \(G\). A large curvature across it confines the current and lowers \(G\). Heating widens and lengthens the strip in the same proportion, so the geometric factor does not depend on temperature. Stretching the whole landscape equally in both directions divides \(a\) and \(b\) by the same number and also leaves \(G\) unchanged.

The cancellation of \(kT\) belongs to two dimensions. At a bulk saddle with a second transverse curvature \(c\), the current integral gains a factor \(\sqrt{2\pi kT/c}\), and
\[
G_{3D}=\sigma_s\sqrt{\frac{2\pi kT\,a}{bc}},
\]
where \(\sigma_s\) is now a bulk conductivity. A factor \(\sqrt{T}\) remains.

## Bounds, and a pass of finite size

The solution above was found by a guess. Two bounds show that no other flow pattern changes the answer, and they also apply to landscapes that are not quadratic.

Take a rectangle \(|x|<L\), \(|y|<H\), with electrodes at \(\phi=1\) on the left and \(\phi=0\) on the right, and insulating sides. At unit voltage the dissipated power equals the conductance:
\[
G=\int\sigma|\nabla\phi|^2\,dx\,dy. \tag{10}
\]
This follows from \(\sigma|\nabla\phi|^2=-\mathbf J\cdot\nabla\phi=-\nabla\cdot(\phi\mathbf J)\): only the left electrode contributes to the boundary integral, and it contributes the current.

**Upper bound.** Let \(\psi=\phi+\eta\) be any trial potential with the same electrode values, so that \(\eta=0\) on both electrodes. Then
\[
\int\sigma|\nabla\psi|^2=G+2\int\sigma\nabla\phi\cdot\nabla\eta+\int\sigma|\nabla\eta|^2 .
\]
The middle integral is \(-2\int\nabla\cdot(\eta\mathbf J)\). It vanishes because \(\eta=0\) on the electrodes and no current crosses the sides. Hence \(G\le\int\sigma|\nabla\psi|^2\). Let \(A(x)=\int\sigma\,dy\) and choose \(\psi'(x)=-K/A(x)\). The unit voltage fixes \(K=1/\int dx/A\), and the trial power is \(\int A\psi'^2dx=K^2\int dx/A=K\). Therefore
\[
G\le\left[\int\frac{dx}{\int\sigma\,dy}\right]^{-1}. \tag{11}
\]

**Lower bound.** On each line of constant \(y\) the potential falls by one. The Cauchy–Schwarz inequality gives
\[
1=\left(\int\phi_x\,dx\right)^2\le\int\sigma\phi_x^2\,dx\int\frac{dx}{\sigma}.
\]
Dividing by the last integral, integrating over \(y\), and using \(\phi_x^2\le|\nabla\phi|^2\) in (10), we find
\[
G\ge\int\frac{dy}{\int dx/\sigma}. \tag{12}
\]

For the product (5) the two bounds coincide. With
\[
\int_{-H}^{H}e^{-by^2/2kT}dy=\sqrt{\frac{2\pi kT}{b}}\,\mathrm{erf}\!\left(H\sqrt{\frac{b}{2kT}}\right)
\]
and the corresponding integral over \(x\), both give
\[
G=\sigma_s\sqrt{\frac ab}\;
\frac{\mathrm{erf}\!\left(H\sqrt{b/2kT}\right)}{\mathrm{erf}\!\left(L\sqrt{a/2kT}\right)} . \tag{13}
\]
When \(L\) and \(H\) are large compared with \(\ell\) and \(w\), both error functions tend to one and (8) returns. When the rectangle is small, \(\mathrm{erf}(z)\approx2z/\sqrt\pi\) gives \(G=\sigma_sH/L\), the conductance of a uniform rectangle.

The directions "along" and "across" are those of the saddle, not those of the electrodes. As an illustration, take \(b=2a\) and turn the saddle by 25° inside a square of side \(9\sqrt{kT/a}\), with electrodes on two opposite sides. A finite-volume solution of (2) on \(180\times180\) cells gives \(G/\sigma_s=0.7071\), and \(\sqrt{a/b}=0.7071\). The valleys are such good conductors that they carry the electrode potentials to the pass, provided each valley reaches one electrode and only one. If this saddle is turned by 90°, the valleys run into the insulating sides and reach neither electrode: on the electrodes the band edge lies at least \(10\,kT\) above the saddle. The conductivity is again a product, the two bounds coincide, and \(G\) falls to \(8\times10^{-5}\sigma_s\). For \(a>b\) the turned valleys would instead reach the corners of both electrodes and carry current past the saddle: in the same square \(G=2.5\,\sigma_s\) at \(b=0.9a\) and about \(70\,\sigma_s\) at \(b=a/2\). In neither case does (8) apply.

## First correction for a smooth pass

A real saddle is quadratic only near its centre. Suppose it is symmetric under \(x\to-x\) and under \(y\to-y\). The next terms in \(V\) are then
\[
\delta V=\frac{V_{xxxx}}{24}x^4+\frac{V_{yyyy}}{24}y^4+\frac{V_{xxyy}}{4}x^2y^2, \tag{14}
\]
with derivatives taken at the saddle. To first order \(\delta\sigma=-\sigma\,\delta V/kT\).

The change of \(\phi\) does not enter \(\delta G\) at this order. It vanishes on the electrodes, so its first-order contribution to (10) is the cross term already shown to be zero. Thus
\[
\delta G=\int\delta\sigma\,|\nabla\phi|^2\,dx\,dy. \tag{15}
\]
At unit voltage \(C=\sqrt{a/2\pi kT}\). From (5), (6) and (8),
\[
\frac{\sigma|\nabla\phi|^2}{G}=\frac{\sqrt{ab}}{2\pi kT}\,e^{-(ax^2+by^2)/2kT}.
\]
This is a normalized Gaussian with \(\langle x^2\rangle=kT/a\) and \(\langle y^2\rangle=kT/b\). Hence \(\langle x^4\rangle=3(kT)^2/a^2\), \(\langle y^4\rangle=3(kT)^2/b^2\) and \(\langle x^2y^2\rangle=(kT)^2/ab\). Averaging \(-\delta V/kT\) gives
\[
\frac{G}{\sigma_s\sqrt{a/b}}=1-kT\left[\frac{V_{xxxx}}{8a^2}+\frac{V_{yyyy}}{8b^2}+\frac{V_{xxyy}}{4ab}\right]+O\big((kT)^2\big). \tag{16}
\]
The expansion assumes that the valleys keep falling and the walls keep rising away from the saddle, so that distant regions add only exponentially small terms. If \(a\) or \(b\) vanishes, the bracket diverges and the quadratic description fails.

## A model oxide channel

Measure energy from the saddle and let \(X=2\pi x/\lambda_x\), \(Y=2\pi y/\lambda_y\). Consider
\[
V=-\frac U4(1-\cos X)(1+\cos Y)+\frac W2(1-\cos Y). \tag{17}
\]
The valley bottom, at \(X=\pi\), \(Y=0\), lies \(U\) below the saddle. Along \(Y=\pi\) there is a ridge of uniform height \(W\). This \(V\) does not split into a function of \(x\) plus a function of \(y\), so the one-dimensional flow of (7) is no longer a solution.

For a mean current along \(x\), mirror symmetry makes the lines through the valley bottoms, \(x=\pm\lambda_x/2\), equipotentials, and lets no current cross the ridges \(y=\pm\lambda_y/2\). One cell with electrodes and insulating sides on these lines therefore represents the periodic film.

Take \(U=0.08\) eV, \(W=0.12\) eV, \(\lambda_x=24\) nm, \(\lambda_y=20\) nm and \(T=300\) K, so that \(kT=0.02585\) eV. Expanding (17) about the saddle gives
\[
a=\frac U2\left(\frac{2\pi}{\lambda_x}\right)^2=2.74\times10^{-3}\ \mathrm{eV/nm^2},\qquad
b=\frac W2\left(\frac{2\pi}{\lambda_y}\right)^2=5.92\times10^{-3}\ \mathrm{eV/nm^2}.
\]
Hence \(\sqrt{a/b}=\sqrt{0.463}=0.680\). The equivalent strip is \(\ell=7.7\) nm long and \(w=5.2\) nm wide.

For the conductivity take an effective mass \(m=0.35\,m_e\), a local mobility of 10 cm²/Vs and a Fermi level 0.10 eV below the saddle. With one occupied subband, \(N=mkT/\pi\hbar^2=3.78\times10^{12}\) cm⁻². Then
\[
n_s=3.78\times10^{12}\,e^{-0.10/0.02585}=7.9\times10^{10}\ \mathrm{cm^{-2}},
\]
\[
\sigma_s=e\mu n_s=127\ \mathrm{nS},\qquad G=0.680\,\sigma_s=86\ \mathrm{nS}.
\]
The pass resistance is 11.6 MΩ.

### Shape of the landscape

The fourth derivatives of (17) at the saddle give, for the three terms in the bracket of (16), \(1/4U\), \(-1/4W\) and \(1/4W\). The last two cancel, leaving
\[
\frac{G}{\sigma_s\sqrt{a/b}}\approx1-\frac{kT}{4U}=0.919 .
\]
A finite-volume solution for the whole cell, extrapolated from grids of \(80\times80\) and \(160\times160\) cells, gives 0.891. The bounds (12) and (11), evaluated by direct summation, are 0.881 and 0.894. The difference between 0.919 and 0.891 comes from higher orders, which matter here because \(kT/U=0.32\). At \(kT/U=0.04\) the numerical ratio is 0.9896, against 0.9900 from the first-order formula.

The full landscape thus lowers the conductance from 86 to 77 nS. At 350 K, with the landscape unchanged, the ratio to (8) at that temperature is 0.880.

In the periodic film, cells in series divide the conductance and cells in parallel multiply it. The sheet conductivity along \(x\) is \(G\lambda_x/\lambda_y=76.7\times24/20=92\) nS.

### Filling, quantum motion and scattering

Fermi–Dirac filling replaces \(e^{(E_F-V)/kT}\) by \(\ln[1+e^{(E_F-V)/kT}]\), which is smaller. Solving the same cell with this conductivity, at fixed mobility and Fermi level, multiplies the conductance by 0.980.

Quantum motion has the energy scales \(\hbar\sqrt{a/m}=24\) meV along the pass and \(\hbar\sqrt{b/m}=36\) meV across it, both comparable with \(kT\). Call their ratios to \(kT\) \(u\) and \(v\). The transmission of a parabolic barrier at energy \(E=\varepsilon kT\) above its top is \(1/(1+e^{-2\pi\varepsilon/u})\). Its thermal average, relative to classical crossing, is
\[
\int_{-\infty}^{\infty}\frac{e^{-\varepsilon}\,d\varepsilon}{1+e^{-2\pi\varepsilon/u}}
=\frac{u/2}{\sin(u/2)}=1.04\qquad(u<2\pi).
\]
Across the pass, the sum over oscillator levels divided by its classical value \(1/v\) is
\[
v\sum_{j=0}^{\infty}e^{-v(j+1/2)}=\frac{v/2}{\sinh(v/2)}=0.92 .
\]
The product is 0.96. Both factors assume motion without scattering, whereas the motion here is diffusive, so the product is only a rough guide to the size of the quantum effect and not a correction to apply.

The mean free path is the mean thermal speed \(\sqrt{\pi kT/2m}\) times the scattering time \(\mu m/e\), which gives 0.28 nm. This is 5% of the strip width, so a local conductivity is reasonable on the scale of the pass. But 0.28 nm is also about an interatomic distance. The mobility is therefore better read as an empirical local coefficient than as the result of free flight between rare collisions.

For a film 5 nm thick with hard walls, the second subband lies \(3\pi^2\hbar^2/2mt^2=0.129\) eV above the first, where \(t\) is the thickness. Its relative filling is \(e^{-0.129/0.02585}=0.7\%\). This estimate assumes sharp subbands. The scattering time above gives \(\hbar/\tau=0.33\) eV, more than the spacing, and the mean free path is about 18 times shorter than the thickness, so the subband picture and the value of \(N\) are rough. Equation (8) does not need sharp subbands; it needs a band edge whose lateral variation is the same at all depths in the film and a sheet conductivity that follows (3). If 1 V across a 10 µm channel divides evenly, each 24 nm period takes 2.4 mV, or \(0.09\,kT/e\), which is small. An even division requires the band edge to follow \(\zeta\) along the channel, so that the density stays uniform. Under a gate it need not: the mean density of this landscape with Fermi–Dirac filling, \(1.3\times10^{11}\) cm⁻², corresponds to only 0.6 V on 100 nm of SiO₂, so 1 V would empty the drain end and the voltage would collect there. The linear result then holds only for drain voltages well below that value.

### Relation to real films

The example is meant to resemble a thin amorphous indium–gallium–zinc-oxide channel. Its mass, its mobility and its barriers of roughly 0.1 eV are rough values for that material. The periods are model choices, not established correlation lengths. A mobility near 10 cm²/Vs is typical of what a transistor measurement gives, and in a percolation picture that value already includes the passes; the local mobility would then be larger, and \(G\) would rise in proportion. The mean density of the example, \(1.3\times10^{11}\) cm⁻², is low compared with the roughly \(10^{12}\) cm⁻² or more of a channel that is switched on. There the Fermi level can approach or exceed the saddle energy, and the exponential law (3) fails. Screening matters already in the example: with Fermi–Dirac filling and the local density of states \(N\), the valley bottoms hold \(1.4\times10^{12}\) cm⁻², and for a thin sheet in a medium of relative permittivity 10 their charge raises the valleys by about 27 meV relative to the saddle. Spreading the charge over the 5 nm thickness lowers this to about 18 meV, and quantum smearing in the valleys, whose lowest level lies 34 meV above the bottom, lowers it further to about 15 meV. \(V\) must therefore be read as the screened landscape, which changes with the Fermi level. With only 0.6 electrons per cell, a smooth density is itself a rough description.

The example also assumes that all passes are alike, which a disordered film does not satisfy. At fixed \(\sigma_0\) and curvatures, raising one saddle by \(kT\), here 26 meV, divides its conductance by \(e\approx2.7\). This far exceeds the 11% shape correction. When the valleys lie several \(kT\) below the saddles, (8) supplies the conductance of each link in a disordered network up to shape corrections of this kind; the conductance of the film also depends on the distribution of saddle energies and on how the links are connected.

Numbers in the example were calculated in double precision.
